# How Early Do the First 100 ppm of Interlayer Dielectrics Fail?: a numerical check

```python
"""Early-failure time of a Weibull breakdown distribution.

Result under test: if the failed fraction is F(t) = 1 - exp(-(t/eta)**beta),
then t/eta = (-log(1-F))**(1/beta), which is about 4.6e-4 for
beta = 1.2 and F = 1e-4 (100 parts per million).

t    : time under constant stress
eta  : characteristic lifetime
beta : Weibull slope
F    : cumulative failed fraction
Independent roads: numerical integration of the failure density, and a
weakest-link model built from cells that are not Weibull distributed.
"""
import numpy as np
from scipy.constants import Julian_year, hour
from scipy.integrate import quad
from scipy.optimize import brentq


def time_ratio(fraction, slope):
    """Closed formula for t/eta."""
    return (-np.log1p(-fraction)) ** (1.0 / slope)


def integrated_fraction(u, slope):
    """Failed fraction at u = t/eta by integrating the failure density."""
    def density(x):
        return slope * x ** (slope - 1.0) * np.exp(-x ** slope)
    return quad(density, 0.0, u, epsabs=0.0, epsrel=1e-10, limit=200)[0]


def searched_ratio(fraction, slope):
    """t/eta found by root search on the integrated density."""
    log_u = brentq(
        lambda y: integrated_fraction(np.exp(y), slope) - fraction,
        -20.0, 2.0, xtol=1e-12)
    return np.exp(log_u)


def weakest_link_time(fraction, cells, slope):
    """Failure time of a chain of log-logistic cells, in cell time units.

    Each cell fails with probability x/(1+x), where x = t**slope.
    """
    def excess(log_t):
        x = np.exp(slope * log_t)
        return -np.expm1(-cells * np.log1p(x)) - fraction
    return np.exp(brentq(excess, -40.0, 5.0, xtol=1e-12))


beta = 1.2
F = 100e-6
char_fraction = 1.0 - np.exp(-1.0)
ratio = time_ratio(F, beta)
ratio_search = searched_ratio(F, beta)

# Meaning of eta and the main formula, for several slopes
slopes = [1.0, 1.1, 1.2, 1.3]
for slope in slopes:
    assert abs(integrated_fraction(1.0, slope) - char_fraction) < 1e-8
    assert abs(searched_ratio(F, slope) / time_ratio(F, slope) - 1) < 1e-7
assert f"{ratio_search:.1e}" == "4.6e-04"

# Small-fraction estimate and its leading relative error
estimate = F ** (1.0 / beta)
error_found = ratio_search / estimate - 1.0
error_formula = F / (2.0 * beta)
assert abs(error_found / error_formula - 1.0) < 1e-3

# Sensitivity to slope; the central difference has an error of order step**2
step = 0.01
sensitivity = -np.log(-np.log1p(-F)) / beta ** 2
difference = (np.log(searched_ratio(F, beta + step))
              - np.log(searched_ratio(F, beta - step))) / (2.0 * step)
assert abs(difference / sensitivity - 1.0) < 3e-4

# Median
median_ratio = np.log(2.0) ** (1.0 / beta)
assert abs(searched_ratio(0.5, beta) / median_ratio - 1.0) < 1e-7

# Weakest-link origin; finite cell number leaves an error of order 1/cells
cells = 1e6
area_ratio = 1000.0
eta_cells = weakest_link_time(char_fraction, cells, beta)
early_cells = weakest_link_time(F, cells, beta)
ratio_cells = early_cells / eta_cells
assert abs(ratio_cells / ratio - 1.0) < 2e-6
assert abs(eta_cells / cells ** (-1.0 / beta) - 1.0) < 2e-6
eta_large = weakest_link_time(char_fraction, cells * area_ratio, beta)
area_factor = area_ratio ** (1.0 / beta)
assert abs((eta_cells / eta_large) / area_factor - 1.0) < 2e-6

# Worked example with round model parameters
target_years = 10.0
eta_product = target_years / ratio
eta_test = eta_product * area_factor
ppm_at_target = 1e6 * integrated_fraction(target_years / eta_product, beta)
assert abs(ppm_at_target - 100.0) < 1e-4
lower_slope = 1.1
early_lower = eta_product * time_ratio(F, lower_slope)
ppm_lower = 1e6 * integrated_fraction(target_years / eta_product, lower_slope)

weibit = np.log(-np.log1p(-F))
print(f"Weibull slope beta: {beta:.1f} (dimensionless)")
print(f"failed fraction F: {F:.1e} (dimensionless)")
print(f"failed fraction at t = eta: {100 * char_fraction:.1f} %")
print(f"-ln(1-F): {-np.log1p(-F):.6e} (dimensionless)")
print(f"1/beta: {1 / beta:.4f} (dimensionless)")
print(f"t/eta, closed formula: {ratio:.4e} (dimensionless)")
print(f"t/eta, integrated density: {ratio_search:.4e} (dimensionless)")
print(f"t/eta, weakest-link cells: {ratio_cells:.4e} (dimensionless)")
print(f"number of cells in that model: {cells:.0e}")
print(f"t/eta, estimate F**(1/beta): {estimate:.4e} (dimensionless)")
print(f"relative error of estimate, found: {error_found:.3e}")
print(f"relative error, F/(2 beta): {error_formula:.3e}")
print(f"Weibull ordinate ln(-ln(1-F)): {weibit:.4f} (dimensionless)")
print(f"ln(t/eta): {np.log(ratio):.4f} (dimensionless)")
print(f"eta/t: {1 / ratio:.1f} (dimensionless)")
print(f"d ln(t/eta)/d beta, formula: {sensitivity:.3f} (dimensionless)")
print(f"d ln(t/eta)/d beta, difference: {difference:.3f} (dimensionless)")
for slope in slopes:
    print(f"t/eta at slope {slope:.1f}: {time_ratio(F, slope):.3e}")
print(f"median/eta: {median_ratio:.4f} (dimensionless)")
print(f"100 ppm time/median: {ratio / median_ratio:.3e} (dimensionless)")
print(f"target time at 100 ppm: {target_years:.0f} years")
print(f"required eta of product: {eta_product:.3e} years")
print(f"required eta of product: {eta_product * Julian_year / hour:.3e} hours")
print(f"area ratio product/test structure: {area_ratio:.0f}")
print(f"lifetime factor from area: {area_factor:.1f} (dimensionless)")
print(f"required eta of test structure: {eta_test:.3e} years")
print(f"failures at target time: {ppm_at_target:.2f} ppm")
print(f"100 ppm time if slope is {lower_slope:.1f}: {early_lower:.2f} years")
print(f"failures at target if slope is {lower_slope:.1f}: {ppm_lower:.1f} ppm")
print("all tests passed")
```

It prints:

```
Weibull slope beta: 1.2 (dimensionless)
failed fraction F: 1.0e-04 (dimensionless)
failed fraction at t = eta: 63.2 %
-ln(1-F): 1.000050e-04 (dimensionless)
1/beta: 0.8333 (dimensionless)
t/eta, closed formula: 4.6418e-04 (dimensionless)
t/eta, integrated density: 4.6418e-04 (dimensionless)
t/eta, weakest-link cells: 4.6418e-04 (dimensionless)
number of cells in that model: 1e+06
t/eta, estimate F**(1/beta): 4.6416e-04 (dimensionless)
relative error of estimate, found: 4.167e-05
relative error, F/(2 beta): 4.167e-05
Weibull ordinate ln(-ln(1-F)): -9.2103 (dimensionless)
ln(t/eta): -7.6752 (dimensionless)
eta/t: 2154.3 (dimensionless)
d ln(t/eta)/d beta, formula: 6.396 (dimensionless)
d ln(t/eta)/d beta, difference: 6.396 (dimensionless)
t/eta at slope 1.0: 1.000e-04
t/eta at slope 1.1: 2.310e-04
t/eta at slope 1.2: 4.642e-04
t/eta at slope 1.3: 8.377e-04
median/eta: 0.7368 (dimensionless)
100 ppm time/median: 6.300e-04 (dimensionless)
target time at 100 ppm: 10 years
required eta of product: 2.154e+04 years
required eta of product: 1.888e+08 hours
area ratio product/test structure: 1000
lifetime factor from area: 316.2 (dimensionless)
required eta of test structure: 6.813e+06 years
failures at target time: 100.00 ppm
100 ppm time if slope is 1.1: 4.98 years
failures at target if slope is 1.1: 215.4 ppm
all tests passed
```
